# Kroemer's Generalised Moll-Ross Relations and the Linearly Graded SiGe Base

## Result

Consider the base of an npn transistor, $0<x<W$, with the emitter at $x=0$ and the collector at $x=W$. Let $p(x)$ be the hole density, $n_i(x)$ the local intrinsic density, $D(x)$ the electron diffusivity and $\theta$ the thermal energy $k_BT$. Define

$$r(x)=\frac{n_i^2(x)}{p(x)} .$$

The electron flux $F$ from emitter to collector is

$$F=\frac{e^{V_E/\theta}-e^{V_C/\theta}}{\displaystyle\int_0^W\frac{dx}{D\,r}}
=\frac{e^{V_E/\theta}-e^{V_C/\theta}}{\displaystyle\int_0^W\frac{p\,dx}{D\,n_i^2}}, \tag{1}$$

where $V_E$ and $V_C$ are the forward biases of the emitter and collector junctions. With a reverse-biased collector that removes electrons at velocity $v$, the flux and the base transit time $\tau$ are

$$F=\frac{e^{V_E/\theta}}{H(0)},\qquad \tau=\int_0^W r(x)\,H(x)\,dx, \tag{2}$$

$$H(x)=\int_x^W\frac{dy}{D(y)\,r(y)}+\frac{1}{v\,r(W)} . \tag{3}$$

Kroemer's relations are the limit $v\to\infty$. If $n_i$ is uniform it leaves the integrals, and the Moll-Ross forms remain.

For uniform $p$, $D$ and densities of states, and a gap that falls linearly by $\Delta$ from emitter to collector, put $\eta=\Delta/\theta$. Then

$$\tau=\frac{W^2}{D}\,\frac{\eta-1+e^{-\eta}}{\eta^2}+\frac{W}{v}\,\frac{1-e^{-\eta}}{\eta}, \tag{4}$$

and for $v\to\infty$ the base is faster than an ungraded one by

$$S=\frac{\eta^2}{2(\eta-1+e^{-\eta})} . \tag{5}$$

For the 500 Å base treated below, a grade of 0.10 eV at 300 K gives $S=2.59$. With the finite exit velocity used there, the speed-up is 2.83. Both values assume a diffusivity that does not depend on the field.

## Conventions and assumptions

The algebra is in atomic units, $\hbar=m_e=e=1$, so a bias is also an energy and the mobility is $D/\theta$. $F$ is a particle flux, positive towards the collector. The conventional electron current has magnitude $F$ and the opposite direction.

The model is one-dimensional drift-diffusion in steady state. Carriers are non-degenerate and obey the Einstein relation, and recombination in the base is neglected. The gap $E_g(x)$ is the effective one: it includes the effects of composition, strain and doping. Two further assumptions enter where they are used: a flat hole quasi-Fermi level in the base, and a flat electron quasi-Fermi level across the emitter junction (and across the collector junction where $V_C$ is used).

## The flux equation

Let $\zeta_n$ and $\zeta_p$ be the quasi-Fermi levels of electrons and holes, both on the electron energy scale:

$$n=N_c\,e^{(\zeta_n-E_c)/\theta},\qquad p=N_v\,e^{(E_v-\zeta_p)/\theta}. \tag{6}$$

Electrons move down the gradient of $\zeta_n$:

$$F=-\frac{D}{\theta}\,n\,\frac{d\zeta_n}{dx}. \tag{7}$$

Taking the logarithmic derivative of $n$ in (6) and solving for $\zeta_n'$ gives $\zeta_n'/\theta=n'/n+(E_c/\theta-\ln N_c)'$, hence

$$F=-D\left[n'+n\left(\frac{E_c}{\theta}-\ln N_c\right)'\right]. \tag{8}$$

This is diffusion plus drift in the total conduction-band slope, with a correction for a varying density of states. It contains the electrostatic potential through $E_c$, which is not known in advance. The hole density supplies it. Multiplying the two relations in (6), with $E_g=E_c-E_v$,

$$np=n_i^2\,e^{(\zeta_n-\zeta_p)/\theta},\qquad n_i^2=N_cN_v\,e^{-E_g/\theta}. \tag{9}$$

Since $np/n_i^2=n/r$, the logarithm of (9) gives $\zeta_n=\zeta_p+\theta\ln(n/r)$. Inserting this in (7),

$$F=-Dn\,\frac{(n/r)'}{n/r}-Dn\,\frac{\zeta_p'}{\theta}
=-D\,r\,\frac{d}{dx}\!\left(\frac{n}{r}\right)-Dn\,\frac{\zeta_p'}{\theta}. \tag{10}$$

The last term is dropped because the hole flux is small and the holes are many. A hole flux $F_h$ along $x$ obeys $F_h=D_h\,p\,\zeta_p'/\theta$, so for uniform $p$ and hole diffusivity $D_h$ the change of $\zeta_p$ across the base is $F_hW/(D_hp)$ in units of $\theta$. When this is much less than one, and also much less than the change of $\zeta_n/\theta$ across the base, the term has little effect on the integrated relations below. The second condition matters only when $V_C$ is close to $V_E$. Without the term,

$$F=-D\,r\,\frac{d}{dx}\!\left(\frac{n}{r}\right). \tag{11}$$

Equation (11) shows why a gap gradient acts on electrons even when the doping is uniform. With uniform $p$ and $N_v$, a flat $\zeta_p$ forces $E_v$ to be flat, so the whole gap variation appears in $E_c$. A gap that narrows towards the collector therefore pulls electrons forward.

## Collector current

Without recombination $F$ is independent of $x$. Dividing (11) by $Dr$ and integrating from $0$ to $W$,

$$\frac{n(0)}{r(0)}-\frac{n(W)}{r(W)}=F\int_0^W\frac{dx}{D\,r}. \tag{12}$$

By (9), $n/r=e^{(\zeta_n-\zeta_p)/\theta}$. If $\zeta_n$ is flat across the emitter junction, its separation from $\zeta_p$ at $x=0$ is $V_E$. The same condition at the collector gives $V_C$. Substitution in (12) yields (1).

Under reverse bias $V_C$ is negative and the second exponential is negligible. The ideal condition $n(W)=0$ is then too strong, because a finite flux needs a finite density when electrons leave at finite speed. Replacing it by

$$F=v\,n(W) \tag{13}$$

turns (12) into $e^{V_E/\theta}=F\left[\int_0^W dx/(Dr)+1/(v\,r(W))\right]=F\,H(0)$, the first part of (2).

## Transit time

Integrating (11) from $x$ to $W$ instead, and using (13),

$$\frac{n(x)}{r(x)}=\frac{n(W)}{r(W)}+F\int_x^W\frac{dy}{D\,r}=F\,H(x). \tag{14}$$

The stored electron number per area is $Q=\int_0^Wn\,dx$, and $\tau=Q/F=\int_0^W rH\,dx$, the second part of (2).

This ratio is also a delay, provided that injection is low enough for the signal to leave $p$, and hence $r$, unchanged. Let the small signals vary as $e^{i\omega t}$. Continuity gives $i\omega\hat n+\hat F'=0$, and integration over the base gives

$$\hat F(0)-\hat F(W)=i\omega\int_0^W\hat n\,dx. \tag{15}$$

The right side already carries a factor $\omega$, so to first order $\hat n$ may be replaced by the static profile (14) that belongs to the flux $\hat F(W)$. Its integral is $\tau\hat F(W)$, and

$$\frac{\hat F(0)}{\hat F(W)}=1+i\omega\tau+O(\omega^2),\qquad
\frac{\hat F(W)}{\hat F(0)}=1-i\omega\tau+O(\omega^2). \tag{16}$$

The second ratio is the Fourier transform of the collector flux that follows a unit pulse of flux injected at $x=0$, with no net flux through $x=0$ afterwards. The transform of an arrival-time distribution begins $1-i\omega\langle t\rangle$. Thus $\tau$ is the mean time from injection to collection in this model.

At high injection (1) and (2) still hold with the actual $p(x)$, but $p$ then depends on $n$ and the equations must be solved self-consistently. The charging time is in that case $dQ/dF=\tau+F\,d\tau/dF$, which differs from $\tau$ wherever $\tau$ depends on $F$.

The integral formulas were tested against direct integration of (8) for a base in which doping, diffusivity, both densities of states and gap all vary. The test covers a nonzero collector exponential and the first-order delay in (16).

## Linear germanium grade

Suppose the germanium fraction rises linearly towards the collector and the gap is linear in that fraction over the range used. With uniform $p$, $D$ and $N_cN_v$,

$$E_g(x)=E_g(0)-\Delta\frac{x}{W},\qquad r(x)=r_0\,e^{\eta x/W}. \tag{17}$$

Put $s=x/W$ and $t=y/W$. The diffusive part of $r(x)H(x)$ is

$$\frac{W}{D}\,e^{\eta s}\int_s^1e^{-\eta t}dt=\frac{W}{D}\,e^{\eta s}\,\frac{e^{-\eta s}-e^{-\eta}}{\eta}
=\frac{W}{D}\,\frac{1-e^{-\eta(1-s)}}{\eta}. \tag{18}$$

Multiplying by $dx=W\,ds$ and integrating over $s$,

$$\frac{W^2}{D\,\eta}\left[1-\frac{1-e^{-\eta}}{\eta}\right]=\frac{W^2}{D}\,\frac{\eta-1+e^{-\eta}}{\eta^2}. \tag{19}$$

The exit part of $rH$ is $r(x)/[v\,r(W)]=e^{-\eta(1-s)}/v$, whose integral is $(W/v)(1-e^{-\eta})/\eta$. The sum is (4). As $\eta\to0$ it becomes $W^2/(2D)+W/v$, and the ratio of the diffusive terms gives (5).

**Weak grade.** From $\eta-1+e^{-\eta}=\tfrac12\eta^2\left(1-\tfrac13\eta+\tfrac1{12}\eta^2-\dots\right)$,

$$S=1+\frac{\eta}{3}+\left(\frac19-\frac1{12}\right)\eta^2+\dots=1+\frac{\eta}{3}+\frac{\eta^2}{36}+\dots \tag{20}$$

**Strong grade.** When $e^{-\eta}$ is negligible,

$$S\simeq\frac{\eta^2}{2(\eta-1)}=\frac12\left(\eta+1+\frac{1}{\eta-1}\right)\to\frac{\eta+1}{2}. \tag{21}$$

The leading transit time is then $W^2/(D\eta)=W/(D\eta/W)$, the time to cross the base at the drift velocity $D\eta/W$ set by the quasi-field $\Delta/W$.

**Reversed grade.** Replacing $\eta$ by $-\eta$ describes a gap that widens towards the collector. For $v\to\infty$ the transit time is then longer than in the ungraded base by the factor $2(e^{\eta}-1-\eta)/\eta^2$.

**Current.** Evaluating $H(0)$ with (17),

$$F=\frac{r_0\,e^{V_E/\theta}}{\dfrac{W}{D}\,\dfrac{1-e^{-\eta}}{\eta}+\dfrac{e^{-\eta}}{v}} . \tag{22}$$

For $v\to\infty$ the grade raises the current at fixed bias by $\eta/(1-e^{-\eta})$, relative to an ungraded base with the same gap at the emitter end. A further uniform gap reduction $E_0$ multiplies $r$ everywhere by $e^{E_0/\theta}$. The current gains that factor, while $\tau$, which contains only ratios of $r$, does not change. At fixed $W$, $D$ and $v$, the transit time therefore depends on the grade but not on the gap at the emitter end. The current depends exponentially on that gap and, for a strong grade, only about linearly on $\eta$.

## How the exit velocity changes the speed-up

Write $\kappa=D/(Wv)$, $f=(\eta-1+e^{-\eta})/\eta^2$ and $h=(1-e^{-\eta})/\eta$. The speed-up at finite $v$ is

$$S_v=\frac{\tfrac12+\kappa}{f+\kappa h}. \tag{23}$$

This is a weighted mean of $1/(2f)=S$ and $1/h$, with weights $f$ and $\kappa h$. The second value is larger for $\eta>0$: the inequality $S<1/h$ rearranges to $\tanh(\eta/2)<\eta/2$. Hence $S_v$ rises as $v$ falls. The grade thus shortens the exit term by a larger factor, $1/h$, than the diffusion term. Without a grade the exit part of the density is $F/v$ throughout the base; with one it is $(F/v)\,e^{-\eta(1-x/W)}$, whose mean over the base is $hF/v$.

One value is simple. If $v=D\eta/W$, then $\kappa=1/\eta$, the denominator of (23) is $1/\eta$, and $S_v=1+\eta/2$.

## The shortest time for a given gap range

A linear grade is not the fastest profile. Take constant $D$, uniform $p$ and $N_cN_v$, and $v\to\infty$. Let $u=\ln(r/r_0)$ be any profile confined to $0\le u\le\eta$. In units of $W^2/D$,

$$T[u]=\int_0^1ds\int_s^1dt\,e^{u(s)-u(t)}. \tag{24}$$

The exponential of a linear expression is convex, so $T$ is convex in $u$. Define $A(s)=\int_0^se^{u}dt$ and $B(s)=\int_s^1e^{-u}dt$. Varying (24) and collecting the terms in $\delta u(s)$,

$$\delta T=\int_0^1g\,\delta u\,ds,\qquad g=e^{u}B-e^{-u}A. \tag{25}$$

Convexity gives $T[w]\ge T[u]+\int g\,(w-u)\,ds$ for every admissible $w$. Thus $u$ is a global minimum if $g\ge0$ where $u=0$, $g=0$ where $0<u<\eta$, and $g\le0$ where $u=\eta$.

Let $a=1/(\eta+2)$. Take $u=0$ for $s\le a$, $u=(s-a)/a$ on the ramp, and $u=\eta$ for $s\ge1-a$. The pieces join because $1-2a=\eta a$.

- On the ramp, $A=a+a(e^u-1)=ae^u$ and $B=ae^{-\eta}+a(e^{-u}-e^{-\eta})=ae^{-u}$, so $g=a-a=0$.
- On the emitter side, $A=s$ and $B=(a-s)+a=2a-s$, so $g=2(a-s)\ge0$.
- On the collector side, $e^\eta B=1-s$ and $e^{-\eta}A=a+s-(1-a)$, so $g=2(1-a-s)\le0$.

All conditions hold. Since $T=\int_0^1e^uB\,ds$,

$$T_{\min}=\int_0^a(2a-s)\,ds+a(1-2a)+\int_{1-a}^1(1-s)\,ds
=\tfrac32a^2+a-2a^2+\tfrac12a^2=a. \tag{26}$$

Therefore

$$\tau_{\min}=\frac{W^2}{D(\eta+2)},\qquad S\le1+\frac{\eta}{2}. \tag{27}$$

The bound belongs to $v\to\infty$. By the preceding section, even a linear grade exceeds $1+\eta/2$ when $v<D\eta/W$. In that case (14) gives $n<F/v$ inside the base, so $\tau<W/v$ and the electrons cross faster than they leave. If $v$ is of the order of the saturation velocity, this lies outside the range of a field-independent $D$. A base that cannot be crossed faster than $v$ has $\tau\ge W/v$ and hence $S_v\le1+1/(2\kappa)$, which is 4 for the parameters below, where $v=9.1\times10^6$ cm/s is close to the saturation velocity of silicon. A bounded numerical minimisation over staircase profiles, used as a test, reproduces both the optimum shape and its time.

## Worked example

The relations contain neither $\hbar$ nor the electron mass explicitly, so they keep their form in eV, Å and $\hbar/\mathrm{eV}$. The parameters are round model values: $W=500$ Å, $D=50$ eV Å²/$\hbar$, $v=0.6$ eV Å/$\hbar$, $p=10^{-6}$ Å⁻³, $n_i^2(0)=10^{-28}$ Å⁻⁶ and $\Delta=0.10$ eV. At 300 K, $\theta=0.02585$ eV and $\eta=0.10/0.02585=3.868$.

**Transit time.** The ungraded diffusion term is $500^2/(2\times50)=2500\ \hbar/\mathrm{eV}$, and the exit term is $500/0.6=833\ \hbar/\mathrm{eV}$. With $e^{-\eta}=0.0209$, the graded terms are

$$5000\times\frac{3.868-1+0.0209}{3.868^2}=965,\qquad 833\times\frac{1-0.0209}{3.868}=211,$$

again in $\hbar/\mathrm{eV}$. The total falls from 3333 to 1176 $\hbar/\mathrm{eV}$, or from 2.19 to 0.77 ps. Diffusion alone speeds up by $2500/965=2.59$, and the total by $3333/1176=2.83$.

**Current.** At $V_E=0.70$ eV the emitter-end density is $n(0)=r_0e^{V_E/\theta}=5.75\times10^{-11}$ Å⁻³ in both bases. The denominators of (22) are $10+1.667=11.67$ and $2.531+0.035=2.566$ $\hbar$/(eV Å), so the grade raises the current by $11.67/2.566=4.55$, from 12.0 to 54.5 A/cm². A further uniform gap reduction of 0.05 eV would multiply the current by 6.9.

**Dependence on the grade.** The last column is the bound (27), which applies to $v\to\infty$.

| $\Delta$ (eV) | $S$, $v\to\infty$ | $S_v$ | $1+\eta/2$ |
|---|---|---|---|
| 0.05 | 1.73 | 1.84 | 1.97 |
| 0.10 | 2.59 | 2.83 | 2.93 |
| 0.15 | 3.50 | 3.89 | 3.90 |

In the last row $S_v$ almost equals $1+\eta/2$ because $D\eta/W=50\times5.802/500=0.58$ eV Å/$\hbar$ lies close to $v$. This is the special case found after (23). A 0.10 eV grade placed the wrong way round lengthens the ideal transit time by a factor of 5.7.

**Margin left by the linear profile.** For the 0.10 eV range the shortest ideal time is $5000/5.868=852\ \hbar/\mathrm{eV}$, with flat ends of $500/5.868=85$ Å. The linear grade takes 13% longer than this optimum.

**Checks on the assumptions.** In the graded base, (14) gives

$$n(x)=F\left[\frac{W}{D\eta}+\left(\frac1v-\frac{W}{D\eta}\right)e^{-\eta(1-x/W)}\right],$$

which falls towards the collector because $v$ exceeds $D\eta/W=0.387$ eV Å/$\hbar$. The largest value of $n/p$ is therefore at the emitter end, $5.7\times10^{-5}$, and injection is low. If a hole flux of 1% of $F$ crossed the whole base with $D_h=20$ eV Å²/$\hbar$, the hole quasi-Fermi level would change by $5.6\times10^{-6}\,\theta$.

Uniform doping gives a uniform $p$ only on scales longer than the Debye length, $L_D=41$ Å for this density and the permittivity of silicon. If the gap change is carried by the valence band, as in strained SiGe, screening rounds each kink of the profile over $L_D$, and $p$ departs there from the doping by a fraction of about $L_D/2$ times the jump in the slope of $\ln r$. This is $41/(2\times85)=0.24$ for the optimum profile and 0.16 at the ends of the linear grade. Equations (1) to (3) still hold with the actual $p(x)$, but the closed forms and the sharp optimum shape are then approximate.

The drift-diffusion description is less secure. The mean free path, estimated at one to two times $D/v=83$ Å, is not very small compared with $W$, and it is at least similar to the flat ends of the optimum profile. Nor is a field-independent $D$ assured: the 0.10 eV grade is a quasi-field of 20 kV/cm, with $D\eta/W$ already 0.64 of $v$, and for the 0.15 eV grade the two velocities are nearly equal. A diffusivity reduced by the field would lengthen the graded transit times and lower the speed-ups in the table. The model does not settle the size of either correction.

## Implementation

1. Tabulate $\ln r=\ln(N_cN_v)-E_g/\theta-\ln p$ and subtract its value at $x=0$. This avoids very small numbers. It leaves $\tau$ unchanged, and $F$ must be multiplied by $r(0)$ at the end.
2. Start from $H(W)=1/[v\,r(W)]$ and accumulate $1/(Dr)$ towards the emitter to obtain $H(x)$.
3. Compute $F=e^{V_E/\theta}/H(0)$ and $\tau=\int_0^WrH\,dx$. The grid must keep the change of $\ln r$ per cell well below one.
4. For a germanium profile that also changes $N_cN_v$, $D$ or $p$, use these integrals, since (4) assumes all three uniform. In strained SiGe, $N_cN_v$ falls as the germanium fraction rises, which offsets part of the grade unless it is already absorbed in the effective gap. An exponential fall to a fraction $\gamma$ at the collector replaces $\eta$ by $\eta-\ln(1/\gamma)$, and $\gamma=0.6$ would lower $S$ in the example from 2.59 to 2.36.

The time $\tau$ covers the base and its exit condition. Emitter charging and transit through the collector depletion layer are separate delays, so the whole device speeds up by a smaller factor than the base if the grade leaves them unchanged. Whether it does depends on the comparison. The charging time of the emitter junction capacitance $C$ is $\theta C/J$ with $\theta$ in volts and $J$ the current density: it changes little at equal current, but at equal bias it falls by the current ratio, 4.55 in the example. At 12 A/cm² and a $C$ of order $5\times10^{-7}$ F/cm² it is about 1 ns, far longer than $\tau$, so the base transit time governs the speed only at much higher current densities. The numerical output below lists the values to more digits.

## Computed results

```
temperature: 300 K;  kT = 0.025852 eV
base width W = 500 angstrom
diffusivity D = 50 eV angstrom^2/hbar
exit velocity v = 0.6 eV angstrom/hbar
hole density p = 1.0e-06 angstrom^-3
ni^2 at emitter end = 1.0e-28 angstrom^-6
Nc = Nv = 2.0e-05 angstrom^-3
gap at emitter end = 1.1073 eV
gap drop = 0.10 eV;  eta = 3.8682
quasi-field = 2.0e-04 eV/angstrom
drift velocity D*eta/W = 0.3868 eV angstrom/hbar
time unit hbar/eV = 6.582120e-04 ps
-- transit time, v infinite --
ungraded: 2500.0 hbar/eV
graded:   965.4 hbar/eV
speed-up: 2.5895
-- transit time, finite v --
exit term, ungraded: 833.3 hbar/eV
exit term, graded:   210.9 hbar/eV
total, ungraded: 3333.3 hbar/eV = 2.1940 ps
total, graded: 1176.4 hbar/eV = 0.7743 ps
speed-up: 2.8336
-- current at fixed bias, finite v --
bias = 0.70 eV
flux, ungraded: 4.9265e-12 eV/(hbar angstrom^2)
flux, graded:   2.2399e-11 eV/(hbar angstrom^2)
current, ungraded: 11.99 A/cm^2
current, graded:   54.52 A/cm^2
current ratio: 4.5466
current ratio, v infinite: 3.9507
extra factor for 0.05 eV uniform gap cut: 6.9177
n(0) = 5.748e-11 angstrom^-3;  n(0)/p = 5.75e-05
n(W), graded = 3.733e-11 angstrom^-3
hole flux/electron flux = 0.01; D_hole = 20 eV A^2/hbar
hole quasi-Fermi drop = 5.6e-06 kT
-- drop (eV), eta, speed-up v infinite, finite v, bound v infinite --
0.05  1.9341  1.7340  1.8413  1.9670
0.10  3.8682  2.5895  2.8336  2.9341
0.15  5.8023  3.5030  3.8902  3.9011
reversed 0.10 eV grade, v infinite: slower by 5.7458
-- best profile for the 0.10 eV range, v infinite --
flat end length: 85.21 angstrom
shortest time, formula: 852.05 hbar/eV
shortest time, minimiser: 852.22 hbar/eV
linear grade / shortest time: 1.1331
-- relative errors, general non-uniform base --
flux 6.2e-09, transit time 5.7e-10
collector bias 5.1e-09, small-signal delay 3.8e-08
```
